# Break-even permittivity for direct tunnelling through a high-k gate dielectric: a program that tests the result

```python
# Result under test: at equal capacitance and vanishing bias, a dielectric has a
# smaller WKB tunnelling transmission than silica if and only if
#     k > k_star = k_s * sqrt(m_s * phi_s / (m * phi)).
# k: static relative permittivity; phi: barrier above the silicon band edge (eV);
# m: tunnelling mass / free-electron mass; subscript s: silica.
# EOT: thickness of the silica film with the same capacitance (nm).
# A layer is the tuple (thickness in nm, k, phi, m).
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e9          # nm
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9             # eV nm
K_S, PHI_S, M_S = 3.9, 3.1, 0.5
PHI, M = 1.5, 0.2
EOT, K_FILM, INTERLAYER = 1.0, 22.0, 0.5
M_SILICON, FERMI, TEMPERATURE = 0.92, 0.1, 358.0
LOW_BIAS, HIGH_BIAS = 0.05, 1.0
K_OPT_S, K_OPT = 2.1, 4.0       # rough high-frequency permittivities


def silica(eot=EOT):
    return (eot, K_S, PHI_S, M_S)


def candidate(k, eot=EOT, mass=M):
    return (eot * k / K_S, k, PHI, mass)


def wkb_exponent(layers, volts=0.0, energy=0.0):
    """Twice the integral of the decay constant, by Gauss quadrature."""
    nodes, weights = np.polynomial.legendre.leggauss(40)
    nodes, weights = (nodes + 1) / 2, weights / 2
    series = sum(t / k for t, k, _, _ in layers)
    total, passed = 0.0, 0.0
    for t, k, phi, mass in layers:
        drop = volts * (t / k) / series
        barrier = phi - energy - passed - drop * nodes
        assert barrier.min() > 0
        kappa = np.sqrt(2 * mass * barrier / HARTREE)
        total += 2 * t / BOHR * np.dot(weights, kappa)
        passed += drop
    return total


def wave_log_transmission(layer, energy, volts=0.0):
    """Integrate the Schroedinger equation backward from the outgoing wave."""
    t, _, phi, mass = layer
    length = t / BOHR
    k_in = np.sqrt(2 * M_SILICON * energy / HARTREE)
    k_out = np.sqrt(2 * M_SILICON * (energy + volts) / HARTREE)

    def slope(x, y):
        barrier = (phi - volts * x / length - energy) / HARTREE
        return [mass * y[1], 2 * barrier * y[0]]

    start = np.array([1.0, 1j * k_out / M_SILICON], dtype=complex)
    run = solve_ivp(slope, (length, 0.0), start, method="DOP853",
                    rtol=1e-9, atol=1e-12)
    assert run.success
    psi, flux = run.y[:, -1]
    incoming = 0.5 * (psi + flux * M_SILICON / (1j * k_in))
    return np.log(k_out / (k_in * abs(incoming) ** 2))


def break_even(log_t_of_k, log_t_silica):
    return brentq(lambda k: log_t_of_k(k) - log_t_silica, 5.0, 15.0,
                  xtol=1e-9)


def poisson_capacitance(layers, cells=40):
    """Capacitance per area (F/m^2) from a discretized Poisson equation."""
    g = np.concatenate([np.full(cells, sc.epsilon_0 * k * cells / (t * 1e-9))
                        for t, k, _, _ in layers])
    matrix = np.diag(g[:-1] + g[1:])
    matrix -= np.diag(g[1:-1], 1) + np.diag(g[1:-1], -1)
    source = np.zeros(len(g) - 1)
    source[0] = g[0]                                   # 1 V on first plate
    return g[0] * (1.0 - np.linalg.solve(matrix, source)[0])


def image_lowering(u, t, k_optical):
    """Image energy (eV) at fraction u of a film between two metal plates."""
    n = np.arange(1, 201)[:, None]
    images = (u**2 / (n * (n**2 - u**2))).sum(axis=0)
    return COULOMB / (2 * k_optical * t) * (1 / (2 * u) + images)


def image_log_t(layer, k_optical, points=2000):
    t, _, phi, mass = layer
    u = (np.arange(points) + 0.5) / points
    barrier = np.clip(phi - image_lowering(u, t, k_optical), 0, None)
    return -2 * t / BOHR * np.mean(np.sqrt(2 * mass * barrier / HARTREE))


def supply_integral(layer, points=4000):
    """WKB transmission summed over normal energy with the linear-bias supply."""
    t, _, phi, mass = layer
    e = (np.arange(points) + 0.5) * phi / points
    s = 2 * t / BOHR * np.sqrt(2 * mass * (phi - e) / HARTREE)
    return np.sum(np.exp(-s) / (1 + np.exp((e - FERMI) / KT))) * phi / points


KT = sc.k * TEMPERATURE / sc.e
k_star = K_S * np.sqrt(M_S * PHI_S / (M * PHI))
kappa_s = np.sqrt(2 * M_S * PHI_S / HARTREE) / BOHR
kappa = np.sqrt(2 * M * PHI / HARTREE) / BOHR
s_silica = wkb_exponent([silica()])
assert round(k_star, 1) == 8.9

# Decay constants from the wave equation, with the barrier phi above the electron.
for phi, mass, expected in ((PHI_S, M_S, kappa_s), (PHI, M, kappa)):
    thin, thick = (wave_log_transmission((t, 1.0, phi + FERMI, mass), FERMI)
                   for t in (2.0, 3.0))
    assert abs((thin - thick) / (2 * expected) - 1) < 1e-3

# Break-even of full wave transmissions, extrapolated to thick films.
wave_k = []
for eot in (1.0, 2.0):
    ref = wave_log_transmission((eot, K_S, PHI_S + FERMI, M_S), FERMI)
    wave_k.append(break_even(lambda k: wave_log_transmission(
        (eot * k / K_S, k, PHI + FERMI, M), FERMI), ref))
k_extrapolated = 2 * wave_k[1] - wave_k[0]
assert abs(k_extrapolated - k_star) < 2e-3

# Equal capacitance of silica, the thick film, and a film with interlayer.
stack = [silica(INTERLAYER), candidate(K_FILM, EOT - INTERLAYER)]
cap = sc.epsilon_0 * K_S / (EOT * 1e-9)
for layers in ([silica()], [candidate(K_FILM)], stack):
    assert abs(poisson_capacitance(layers) / cap - 1) < 1e-8

# At vanishing bias the interlayer leaves the threshold unchanged and scales
# the log gain.
k_stack = break_even(lambda k: -wkb_exponent(
    [silica(INTERLAYER), candidate(k, EOT - INTERLAYER)]), -s_silica)
assert abs(k_stack - k_star) < 1e-6
gain = wkb_exponent([candidate(K_FILM)]) - s_silica
gain_stack = wkb_exponent(stack) - s_silica
assert abs(gain_stack / gain - (1 - INTERLAYER / EOT)) < 1e-8


# Bias: quadrature against the first-order shift, and the wave equation.
def k_at_bias(volts):
    return break_even(lambda k: -wkb_exponent([candidate(k)], volts),
                      -wkb_exponent([silica()], volts))


k_low, k_high = k_at_bias(LOW_BIAS), k_at_bias(HIGH_BIAS)
first_order = k_star * LOW_BIAS / 4 * (1 / PHI - 1 / PHI_S)
assert abs((k_low - k_star) / first_order - 1) < 0.04   # second order in bias
assert k_high > k_low > k_star
films = [(t, K_FILM, PHI, M) for t in (6.0, 8.0)]
wave_step = (wave_log_transmission(films[0], FERMI, HIGH_BIAS)
             - wave_log_transmission(films[1], FERMI, HIGH_BIAS))
wkb_step = (wkb_exponent([films[1]], HIGH_BIAS, FERMI)
            - wkb_exponent([films[0]], HIGH_BIAS, FERMI))
assert abs(wave_step / wkb_step - 1) < 5e-3    # field correction to WKB

# Sizes of the other neglected effects.
k_energy = break_even(lambda k: -wkb_exponent([candidate(k)], 0, FERMI),
                      -wkb_exponent([silica()], 0, FERMI))
k_wave = break_even(lambda k: wave_log_transmission(candidate(k), FERMI),
                    wave_log_transmission(silica(), FERMI))
k_thermal = break_even(lambda k: np.log(supply_integral(candidate(k))),
                       np.log(supply_integral(silica())))
u_test = np.array([0.1, 0.3])
assert np.allclose(image_lowering(u_test, 1.0, 1.0),
                   image_lowering(1 - u_test, 1.0, 1.0), atol=1e-4)
k_image, k_image_fine = (break_even(
    lambda k: image_log_t(candidate(k), K_OPT, n),
    image_log_t(silica(), K_OPT_S, n)) for n in (2000, 4000))
assert abs(k_image - k_image_fine) < 0.01
k_mass = [break_even(lambda k: -wkb_exponent([candidate(k, mass=mass)]),
                     -s_silica) for mass in (0.15, 0.25)]
over = KT * np.log1p(np.exp(-(PHI - FERMI) / KT))
over_ratio = over / supply_integral(candidate(K_FILM))

t_star = EOT * k_star / K_S
t_film = candidate(K_FILM)[0]
print(f"silica: k = {K_S}, barrier = {PHI_S} eV, mass = {M_S}")
print(f"candidate: barrier = {PHI} eV, mass = {M}")
print(f"mass*barrier, silica: {M_S * PHI_S:.2f} eV")
print(f"mass*barrier, candidate: {M * PHI:.2f} eV")
print(f"threshold permittivity k*: {k_star:.3f} (no unit)")
print(f"k*/k_s: {k_star / K_S:.4f} (no unit)")
print(f"k* from wave equation, thick limit: {k_extrapolated:.3f}")
print(f"equivalent silica thickness: {EOT:.2f} nm")
print(f"capacitance per area: {cap * 100:.3f} uF/cm2")
print(f"decay constant, silica: {kappa_s:.3f} 1/nm")
print(f"decay constant, candidate: {kappa:.3f} 1/nm")
print(f"break-even thickness: {t_star:.3f} nm = {10 * t_star:.2f} angstrom")
print(f"WKB exponent of silica: {s_silica:.3f} (no unit)")
print(f"WKB transmission of silica: {np.exp(-s_silica):.3e}")
for k in (7.0, 8.8, 8.9):
    ratio = np.exp(s_silica - wkb_exponent([candidate(k)]))
    print(f"transmission / silica at k = {k}: {ratio:.3f}")
print(f"example film: k = {K_FILM:.0f}, thickness = {t_film:.3f} nm")
print(f"WKB exponent of example film: {s_silica + gain:.3f}")
print(f"silica / film transmission: {np.exp(gain):.2e}")
print(f"interlayer thickness: {INTERLAYER:.2f} nm")
print(f"high-k thickness in stack: {stack[1][0]:.3f} nm")
print(f"silica / stack transmission: {np.exp(gain_stack):.2e}")
print(f"k* with interlayer, vanishing bias: {k_stack:.3f}")
print("Neglected effects, as shifted thresholds:")
print(f"k* at {LOW_BIAS} V: {k_low:.3f}")
print(f"first-order shift at {LOW_BIAS} V: {first_order:.4f}")
print(f"k* at {HIGH_BIAS} V: {k_high:.3f}")
print(f"field in silica at {HIGH_BIAS} V: {10 * HIGH_BIAS / EOT:.2f} MV/cm")
print(f"field in example film at {HIGH_BIAS} V: {10 * HIGH_BIAS / t_film:.2f} MV/cm")
print(f"electron energy above band edge: {FERMI} eV")
print(f"k* at that energy, WKB: {k_energy:.3f}")
print(f"k* at that energy, full wave: {k_wave:.3f}")
print(f"silicon mass in full wave: {M_SILICON}")
print(f"k* with energy spread at {TEMPERATURE:.0f} K: {k_thermal:.3f}")
print(f"optical permittivities: {K_OPT_S} silica, {K_OPT} candidate")
print(f"k* with ideal-metal image force: {k_image_fine:.2f}")
print(f"image-force grid shift of k*: {abs(k_image - k_image_fine):.1e}")
print(f"k* for candidate mass 0.15: {k_mass[0]:.2f}")
print(f"k* for candidate mass 0.25: {k_mass[1]:.2f}")
print(f"over-barrier / tunnelling, film, {TEMPERATURE:.0f} K: {over_ratio:.1e}")
print("all tests passed")
```

It prints:

```
silica: k = 3.9, barrier = 3.1 eV, mass = 0.5
candidate: barrier = 1.5 eV, mass = 0.2
mass*barrier, silica: 1.55 eV
mass*barrier, candidate: 0.30 eV
threshold permittivity k*: 8.865 (no unit)
k*/k_s: 2.2730 (no unit)
k* from wave equation, thick limit: 8.865
equivalent silica thickness: 1.00 nm
capacitance per area: 3.453 uF/cm2
decay constant, silica: 6.378 1/nm
decay constant, candidate: 2.806 1/nm
break-even thickness: 2.273 nm = 22.73 angstrom
WKB exponent of silica: 12.757 (no unit)
WKB transmission of silica: 2.883e-06
transmission / silica at k = 7.0: 14.636
transmission / silica at k = 8.8: 1.098
transmission / silica at k = 8.9: 0.951
example film: k = 22, thickness = 5.641 nm
WKB exponent of example film: 31.658
silica / film transmission: 1.62e+08
interlayer thickness: 0.50 nm
high-k thickness in stack: 2.821 nm
silica / stack transmission: 1.27e+04
k* with interlayer, vanishing bias: 8.865
Neglected effects, as shifted thresholds:
k* at 0.05 V: 8.904
first-order shift at 0.05 V: 0.0381
k* at 1.0 V: 10.038
field in silica at 1.0 V: 10.00 MV/cm
field in example film at 1.0 V: 1.77 MV/cm
electron energy above band edge: 0.1 eV
k* at that energy, WKB: 9.027
k* at that energy, full wave: 8.920
silicon mass in full wave: 0.92
k* with energy spread at 358 K: 8.981
optical permittivities: 2.1 silica, 4.0 candidate
k* with ideal-metal image force: 7.81
image-force grid shift of k*: 1.6e-04
k* for candidate mass 0.15: 10.24
k* for candidate mass 0.25: 7.93
over-barrier / tunnelling, film, 358 K: 1.4e-07
all tests passed
```
